# Why the field overshoots after an anodic current step: test program

```python
"""Field overshoot after an anodic current step.

Result under test, for barriers linear in the field and fast charging:
with r = b/a and F0 = kT/(z e a), a fast step J1 -> J2 gives
  overshoot = F0 (r-1)/(r+1) ln(J2/J1),
which decays with charge on the scale Qr = z e/(sigma (1+r)).
For small steps overshoot needs r > 1 and kappa < (r + sqrt(r^2-1))/2,
where kappa = sigma eps F0/(z e).
Symbols: a, b activation distances of hopping and pair creation; W, U their
barriers; n mobile-defect density; N site density; nu attempt frequency;
sigma capture cross-section; eps permittivity; z defect charge number.
Internal units are SI, except barriers and kT in eV and solver fields in V/nm.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as c
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


@dataclass(frozen=True)
class Film:
    a: float = 0.20e-9
    b: float = 0.32e-9
    W: float = 1.20
    U: float = 1.80
    sigma: float = 1.0e-18
    N: float = 2.0e28
    nu: float = 1.0e13
    z: float = 5.0
    eps_r: float = 25.0
    T: float = 298.15
    curved: bool = False

    @property
    def kT(self):
        return c.k * self.T / c.e

    @property
    def F0(self):
        return self.kT / (self.z * self.a)

    @property
    def eps(self):
        return self.eps_r * c.epsilon_0


def barrier(height, distance, field, film):
    """Barrier in eV: linear in field, or that of a tilted cosine potential."""
    work = film.z * distance * field
    if not film.curved:
        return height - work
    f = 2 * work / (np.pi * height)
    return height * (np.sqrt(1 - f * f) - f * np.arccos(f))


def ln_hop(field, film):
    """Logarithm of ionic current density per unit defect density."""
    front = film.z * c.e * 2 * film.a * film.nu
    return np.log(front) - barrier(film.W, film.a, field, film) / film.kT


def ln_create(field, film):
    return np.log(film.N * film.nu) - barrier(film.U, film.b, field, film) / film.kT


def steady(J, film):
    """Steady field (V/m) and defect density (1/m^3), by root finding."""
    def imbalance(field_nm):
        field = field_nm * 1e9
        ln_n = np.log(J) - ln_hop(field, film)
        return ln_create(field, film) - np.log(film.sigma * J / (film.z * c.e)) - ln_n
    field = 1e9 * brentq(imbalance, 0.05, 1.5, xtol=1e-14, rtol=1e-14)
    return field, np.exp(np.log(J) - ln_hop(field, film))


def state(J, film):
    field, n = steady(J, film)
    return np.array([field / 1e9, np.log(n)])


def rates(t, y, film, current):
    field = y[0] * 1e9
    j = np.exp(ln_hop(field, film) + y[1])
    d_field = (current(t) - j) / film.eps / 1e9
    d_ln_n = np.exp(ln_create(field, film) - y[1]) - film.sigma * j / (film.z * c.e)
    return [d_field, d_ln_n]


def simulate(film, J_start, current, times):
    """Field (V/m) at the given times from the full nonlinear equations."""
    first = 1e-3 * film.eps * film.F0 / current(times[-1])
    sol = solve_ivp(rates, (0, times[-1]), state(J_start, film), method="Radau",
                    t_eval=times, args=(film, current), rtol=1e-9, atol=1e-11,
                    first_step=first)
    assert sol.success
    return sol.y[0] * 1e9


def relaxation_charge(film):
    return film.z * c.e / (film.sigma * (1 + film.b / film.a))


def formula_excess(film, J_old, J_new, Q):
    r = film.b / film.a
    A = 1 - (J_old / J_new) ** (r - 1)
    return -film.F0 / (1 + r) * np.log(1 - A * np.exp(-Q / relaxation_charge(film)))


def frozen_excess(film, J_old, J_new):
    """Field carrying J_new with the old population, minus the new steady field."""
    n_old = steady(J_old, film)[1]
    field = 1e9 * brentq(lambda x: ln_hop(x * 1e9, film) + np.log(n_old / J_new),
                         0.05, 1.5, xtol=1e-14, rtol=1e-14)
    return field - steady(J_new, film)[0]


def peak(film, J_old, J_new, t_end):
    times = np.r_[0, np.geomspace(1e-6 * t_end, t_end, 3000)]
    excess = simulate(film, J_old, lambda t: J_new, times) - steady(J_new, film)[0]
    k = np.argmax(excess)
    return excess[k], times[k] * J_new


film = Film()
J1, J2 = 1.0, 10.0
r = film.b / film.a
E1, n1 = steady(J1, film)
E2, n2 = steady(J2, film)
Qr = relaxation_charge(film)
tau = Qr / J2
ideal = film.F0 * (r - 1) / (r + 1) * np.log(J2 / J1)

# Steady laws and the field needed by the old population.
assert np.isclose(E2 - E1, 2 * film.F0 / (1 + r) * np.log(J2 / J1), rtol=1e-8)
assert np.isclose(n2 / n1, (J2 / J1) ** ((r - 1) / (r + 1)), rtol=1e-8)
assert np.isclose(frozen_excess(film, J1, J2), ideal, rtol=1e-8)
assert np.isclose(film.F0 * np.log(n2 / n1), ideal, rtol=1e-8)

# Decay at selected charges against full integration; small permittivity makes
# charging fast. The formula does not describe the charging stage itself.
quick = replace(film, eps_r=0.025)
cases = [(quick, 1.0, 10.0), (quick, 10.0, 100.0), (quick, 10.0, 1.0),
         (replace(quick, b=0.15e-9), 1.0, 10.0),
         (replace(quick, b=quick.a), 1.0, 10.0)]
worst = 0.0
for case, J_old, J_new in cases:
    charges = relaxation_charge(case) * np.array([0.1, 0.3, 1.0, 2.0, 4.0])
    field = simulate(case, J_old, lambda t: J_new, charges / J_new)
    error = field - steady(J_new, case)[0] - formula_excess(case, J_old, J_new, charges)
    worst = max(worst, np.max(np.abs(error)) / ideal)
assert worst < 1e-3

# Without a population that rises with current there is no overshoot.
for b in (0.15e-9, 0.20e-9):
    other = replace(film, b=b)
    top = peak(other, J1, J2, 8 * relaxation_charge(other) / J2)[0]
    assert top < 1e-4 * ideal

# Same steady states, faster population: the overshoot must disappear.
speeds = [1, 10, 100, 10000]
peaks = []
for speed in speeds:
    sped = replace(film, N=film.N * speed, sigma=film.sigma * speed)
    assert np.allclose(steady(J2, sped), (E2, n2), rtol=1e-8)
    assert np.allclose(steady(J1, sped), (E1, n1), rtol=1e-8)
    peaks.append(peak(sped, J1, J2, 8 * tau))
heights = [p[0] for p in peaks]
assert 0 < heights[0] < ideal
assert heights[0] > heights[1] > heights[2] > heights[3]
assert heights[3] < 1e-4 * ideal

# A current ramp slower than the population leaves only a small excess.
ramp_time = 100 * tau
ramp = lambda t: J1 * (J2 / J1) ** min(t / ramp_time, 1.0)
ramp_excess = simulate(quick, J1, ramp, np.array([0, ramp_time]))[-1] - E2
assert np.isclose(ramp_excess, ideal * tau / ramp_time, rtol=0.05)


def small_step_overshoots(case):
    """Linear response from a numerical Jacobian of the nonlinear rates."""
    target = state(J2, case)
    jac = np.zeros((2, 2))
    for k in range(2):
        h = np.zeros(2)
        h[k] = 1e-5
        up = np.array(rates(0, target + h, case, lambda t: J2))
        down = np.array(rates(0, target - h, case, lambda t: J2))
        jac[:, k] = (up - down) / 2e-5
    advance = expm(jac * 0.02 * case.eps * case.F0 / J2)
    x = state(0.999 * J2, case) - target
    start = x[0]
    for _ in range(2500):
        x = advance @ x
        if x[0] / start < -1e-9:
            return True
    return False


def with_kappa(kappa, b):
    sigma = kappa * film.z * c.e / (film.eps * film.F0)
    return replace(film, b=b, sigma=sigma)


for b in (0.32e-9, 0.50e-9):
    ratio = b / film.a
    limit = (ratio + np.sqrt(ratio**2 - 1)) / 2
    for factor in (0.01, 0.5, 0.8, 1.25, 3.0):
        assert small_step_overshoots(with_kappa(factor * limit, b)) == (factor < 1)
for kappa in (0.01, 0.5, 5.0):
    assert not small_step_overshoots(with_kappa(kappa, 0.15e-9))

# Sizes of some neglected effects for the same film. The random fields of individual
# ions and their partners are not estimated here; at these densities they typically
# exceed the overshoot, so the uniform mean field is a model assumption.
L = 200e-9
kappa = film.sigma * film.eps * film.F0 / (film.z * c.e)
kappa_limit = (r + np.sqrt(r * r - 1)) / 2
curved_excess = frozen_excess(replace(film, curved=True), J1, J2)
imbalance = film.eps * ideal / (film.z * c.e * n2 * L)
water_layer, water_conductivity = 1e-4, 0.6
warming = J2 * E2 * L * water_layer / water_conductivity
thermal_shift = steady(J2, replace(film, T=film.T + warming))[0] - E2
volume_per_charge = 5.5e-11
growth = volume_per_charge * 3 * Qr


def tunnel_current(phi_eV, field):
    phi = phi_eV * c.e
    front = c.e**3 * field**2 / (8 * np.pi * c.h * phi)
    power = 8 * np.pi * np.sqrt(2 * c.m_e) * phi**1.5 / (3 * c.h * c.e * field)
    return front * np.exp(-power)


E_peak = E2 + heights[0]
leak = tunnel_current(2.0, E_peak) / J2
phi_one_percent = brentq(lambda p: np.log(tunnel_current(p, E_peak) / (0.01 * J2)), 1, 4)

MV = 1e-8
print(f"Hop, creation distances a, b: {film.a*1e9:.2f}, {film.b*1e9:.2f} nm; r = {r:.2f}")
print(f"Barriers W, U: {film.W:.2f}, {film.U:.2f} eV; charge number z = {film.z:.0f}")
print(f"Capture cross-section: {film.sigma*1e18:.2f} nm^2")
print(f"Site density: {film.N*1e-6:.2e} cm^-3; attempt frequency: {film.nu:.1e} s^-1")
print(f"Relative permittivity: {film.eps_r:.0f}; temperature: {film.T:.2f} K")
print(f"Current step: {J1*0.1:.2f} to {J2*0.1:.2f} mA/cm2; thickness {L*1e9:.0f} nm")
print(f"Thermal energy kT: {film.kT:.5f} eV")
print(f"Field scale F0 (slope at fixed n): {film.F0*MV:.4f} MV/cm")
print(f"Steady slope dE/dlnJ: {2*film.F0/(1+r)*MV:.4f} MV/cm")
print(f"Steady fields before, after: {E1*MV:.4f}, {E2*MV:.4f} MV/cm")
print(f"Defect densities before, after: {n1*1e-6:.3e}, {n2*1e-6:.3e} cm^-3")
print(f"Density ratio after/before: {n2/n1:.4f}")
print(f"Ideal overshoot: {ideal*MV:.4f} MV/cm = {100*ideal/E2:.2f} % of steady field")
print(f"Ideal peak field: {(E2+ideal)*MV:.4f} MV/cm")
print(f"Relaxation charge Qr: {Qr*100:.2f} uC/cm2; time at new current: {tau*1e3:.2f} ms")
print(f"Charging scale eps*F0: {film.eps*film.F0*100:.3f} uC/cm2")
print(f"Charge to raise field to ideal peak: {film.eps*(E2+ideal-E1)*100:.3f} uC/cm2")
print(f"kappa: {kappa:.5f}; small-step limit: {kappa_limit:.4f}")
for speed, (height, charge) in zip(speeds, peaks):
    if height > 1e-4 * ideal:
        print(f"Population speed x{speed}: peak excess {height*MV:.5f} MV/cm"
              f" at {charge*100:.2f} uC/cm2")
    else:
        print(f"Population speed x{speed}: no overshoot (below 1e-4 of ideal)")
sample = np.array([0.1, 0.3, 0.6, 1.0])
full = simulate(film, J1, lambda t: J2, sample / J2) - E2
for Q, value in zip(sample, full):
    print(f"Excess at {Q*100:.0f} uC/cm2: formula {formula_excess(film,J1,J2,Q)*MV:.4f},"
          f" full {value*MV:.4f} MV/cm")
print(f"Largest error at the charges compared: {worst:.1e} of ideal overshoot")
print(f"Ramp time: {ramp_time:.2f} s; excess at its end with negligible charging: {ramp_excess*MV:.5f} MV/cm")
print(f"Steady film voltage: {E2*L:.2f} V; full peak excess: {heights[0]*L:.2f} V")
print(f"Ideal overshoot with cosine barriers: {curved_excess*MV:.4f} MV/cm")
print(f"Capture length before, after: {1e9/(film.sigma*n1):.1f},"
      f" {1e9/(film.sigma*n2):.1f} nm")
print(f"Net charge fraction giving a field change equal to overshoot: {imbalance:.2e}")
print(f"Steady-state warming across 0.1 mm water layer: {warming:.3f} K")
print(f"Field shift from steady-state warming: {thermal_shift*MV:.5f} MV/cm")
print(f"Oxide volume per charge: {volume_per_charge*1e6:.2e} cm3/C")
print(f"Growth during 3 Qr: {growth*1e9:.4f} nm, adding {growth*E2:.4f} V")
print(f"Occupied site fraction n/N: {n2/film.N:.2e}")
print(f"Back-hop to forward-hop ratio: {np.exp(-2*E2/film.F0):.1e}")
print(f"Zero-temperature tunnel current/ionic current, 2.0 eV barrier: {leak:.2e}")
print(f"Injection barrier for 1 % zero-temperature tunnel current: {phi_one_percent:.3f} eV")
print("all assertions hold")
```

Printed output:

```
Hop, creation distances a, b: 0.20, 0.32 nm; r = 1.60
Barriers W, U: 1.20, 1.80 eV; charge number z = 5
Capture cross-section: 1.00 nm^2
Site density: 2.00e+22 cm^-3; attempt frequency: 1.0e+13 s^-1
Relative permittivity: 25; temperature: 298.15 K
Current step: 0.10 to 1.00 mA/cm2; thickness 200 nm
Thermal energy kT: 0.02569 eV
Field scale F0 (slope at fixed n): 0.2569 MV/cm
Steady slope dE/dlnJ: 0.1976 MV/cm
Steady fields before, after: 5.4609, 5.9159 MV/cm
Defect densities before, after: 3.529e+19, 6.004e+19 cm^-3
Density ratio after/before: 1.7013
Ideal overshoot: 0.1365 MV/cm = 2.31 % of steady field
Ideal peak field: 6.0525 MV/cm
Relaxation charge Qr: 30.81 uC/cm2; time at new current: 30.81 ms
Charging scale eps*F0: 0.569 uC/cm2
Charge to raise field to ideal peak: 1.310 uC/cm2
kappa: 0.00710; small-step limit: 1.4245
Population speed x1: peak excess 0.12074 MV/cm at 3.56 uC/cm2
Population speed x10: peak excess 0.07684 MV/cm at 2.59 uC/cm2
Population speed x100: peak excess 0.00692 MV/cm at 2.23 uC/cm2
Population speed x10000: no overshoot (below 1e-4 of ideal)
Excess at 10 uC/cm2: formula 0.0770, full 0.0859 MV/cm
Excess at 30 uC/cm2: formula 0.0328, full 0.0353 MV/cm
Excess at 60 uC/cm2: formula 0.0112, full 0.0118 MV/cm
Excess at 100 uC/cm2: formula 0.0029, full 0.0031 MV/cm
Largest error at the charges compared: 1.1e-04 of ideal overshoot
Ramp time: 3.08 s; excess at its end with negligible charging: 0.00139 MV/cm
Steady film voltage: 118.32 V; full peak excess: 2.41 V
Ideal overshoot with cosine barriers: 0.1711 MV/cm
Capture length before, after: 28.3, 16.7 nm
Net charge fraction giving a field change equal to overshoot: 3.14e-04
Steady-state warming across 0.1 mm water layer: 0.197 K
Field shift from steady-state warming: -0.00372 MV/cm
Oxide volume per charge: 5.50e-05 cm3/C
Growth during 3 Qr: 0.0508 nm, adding 0.0301 V
Occupied site fraction n/N: 3.00e-03
Back-hop to forward-hop ratio: 1.0e-20
Zero-temperature tunnel current/ionic current, 2.0 eV barrier: 3.54e-04
Injection barrier for 1 % zero-temperature tunnel current: 1.861 eV
all assertions hold
```
